# Nuclear stopping from a power-law cross section and its energy-independent case: test program

```python
# Result under test: for d(sigma) = C E^(-m) T^(-1-m) dT, 0 < T <= gamma E, m < 1,
# the nuclear stopping cross section is
#     S(E) = C gamma^(1-m) E^(1-2m) / (1-m),
# which is independent of energy only for m = 1/2.
# E: ion energy (eV), T: recoil energy (eV), gamma = 4 M1 M2/(M1+M2)^2,
# V = A r^(-s) with s = 1/m: potential that gives this cross section at small angles,
# lengths in nm, stopping cross sections in eV nm^2, N: atoms per nm^3.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma as gamma_fn


def transfer_factor(m1, m2):
    return 4 * m1 * m2 / (m1 + m2) ** 2


def stopping_formula(energy, m, c, g):
    return c * g ** (1 - m) * energy ** (1 - 2 * m) / (1 - m)


def stopping_by_definition(energy, m, c, g, low=0.0, high=1.0):
    """Integral of T d(sigma) for low < T/(gamma E) < high, in y = ln(T/(gamma E))."""
    def integrand(y):
        t = g * energy * np.exp(y)
        return t * t * c * energy ** (-m) * t ** (-1 - m)
    start = np.log(low) if low > 0 else -60 / (1 - m)
    return quad(integrand, start, np.log(high), epsabs=0, epsrel=1e-9, limit=300)[0]


# ---- the stopping integral against its closed form ----
g_test = transfer_factor(1.0, 3.0)
for m in (0.0, 0.25, 1 / 3, 0.5, 0.75):
    for energy in (50.0, 7000.0):
        direct = stopping_by_definition(energy, m, 2.0, g_test)
        assert abs(direct / stopping_formula(energy, m, 2.0, g_test) - 1) < 1e-6

# at m = 1 every further decade of small T adds the same amount: divergence
decades = [stopping_by_definition(500.0, 1.0, 2.0, g_test, 10.0 ** -(k + 1), 10.0 ** -k)
           for k in range(6)]
assert np.allclose(decades, 2.0 / 500.0 * np.log(10), rtol=1e-7)

# share of the stopping due to recoils below one quarter of the maximum, m = 1/2
low_share = (stopping_by_definition(500.0, 0.5, 2.0, g_test, 0.0, 0.25)
             / stopping_by_definition(500.0, 0.5, 2.0, g_test))
assert abs(low_share - 0.5) < 1e-6


# ---- path length against direct integration of dE/(N S) ----
def path_formula(energy, m, c, g, density):
    return (1 - m) * g ** (m - 1) * energy ** (2 * m) / (2 * m * density * c)


for m in (1 / 3, 0.5):
    direct = quad(lambda e: 1 / (33.0 * stopping_by_definition(e, m, 2.0, g_test)),
                  0, 900.0, epsrel=1e-7)[0]
    assert abs(direct / path_formula(900.0, m, 2.0, g_test, 33.0) - 1) < 1e-5

# ---- classical scattering from the orbit integral ----
x_leg, w_leg = np.polynomial.legendre.leggauss(100)
angle = (x_leg + 1) * np.pi / 4
angle_weight = w_leg * np.pi / 4
x_rad, w_rad = np.polynomial.legendre.leggauss(200)


def deflection(potential, e_cm, r0):
    """Squared impact parameter and deflection for closest approach r0 (array)."""
    v0 = potential(r0)
    b2 = r0 ** 2 * (1 - v0 / e_cm)
    r = r0[:, None] / np.cos(angle)
    radicand = ((v0[:, None] - potential(r)) / e_cm
                + (b2 / r0 ** 2)[:, None] * np.sin(angle) ** 2)
    integral = (angle_weight * np.sin(angle) / np.sqrt(radicand)).sum(axis=1)
    return b2, np.pi - 2 * np.sqrt(b2) / r0 * integral


def head_on_distance(potential, e_cm):
    return np.exp(brentq(lambda u: np.log(potential(np.exp(u)) / e_cm),
                         np.log(1e-6), np.log(1.0), xtol=1e-14))


def trajectory_stopping(potential, slope, energy, m1, m2, r_top, r_low=None):
    """Integral of T over impact parameter; slope(r) = -d ln V/d ln r."""
    e_cm = energy * m2 / (m1 + m2)
    r_start = head_on_distance(potential, e_cm) if r_low is None else r_low
    length = np.log(r_top / r_start)
    r0 = r_start * np.exp((x_rad + 1) * length / 2)
    b2, theta = deflection(potential, e_cm, r0)
    v0 = potential(r0)
    db2 = r0 ** 2 * (2 * (1 - v0 / e_cm) + v0 * slope(r0) / e_cm)
    t_max = transfer_factor(m1, m2) * energy
    return np.pi * t_max * np.sum(w_rad * length / 2 * np.sin(theta / 2) ** 2 * db2)


def power_constant(a, m, m1, m2):
    """C for V = a r^(-1/m), from small-angle scattering."""
    s = 1 / m
    g_s = np.sqrt(np.pi) * gamma_fn((s + 1) / 2) / gamma_fn(s / 2)
    return np.pi * m * (m1 / m2) ** m * (g_s * a) ** (2 * m)


prefactor_ratio = {}
measured_exponent = {}
for m in (1 / 3, 0.5, 2 / 3):
    s = 1 / m
    pot = lambda r, s=s: 16.0 * r ** (-s)
    slo = lambda r, s=s: s + 0 * r
    s_low = trajectory_stopping(pot, slo, 1e4, 1.0, 3.0, 1e3)
    s_high = trajectory_stopping(pot, slo, 1e6, 1.0, 3.0, 1e3)
    measured_exponent[m] = np.log(s_high / s_low) / np.log(100.0)
    # finite outer radius leaves relative errors of order 1e-5
    assert abs(measured_exponent[m] - (1 - 2 * m)) < 1e-4
    c = power_constant(16.0, m, 1.0, 3.0)
    prefactor_ratio[m] = stopping_formula(1e6, m, c, g_test) / s_high
    # distant collisions must reproduce the integrated power cross section
    for energy in (1e4, 1e6):
        e_cm = 0.75 * energy
        far = np.array([1e3 * head_on_distance(pot, e_cm)])
        b2, theta = deflection(pot, e_cm, far)
        t = g_test * energy * np.sin(theta[0] / 2) ** 2
        predicted_area = c * energy ** (-m) * t ** (-m) / m
        assert abs(np.pi * b2[0] / predicted_area - 1) < 1e-3

# inverse-square potential: closed-form angle and closed-form stopping
inv_sq = lambda r: 16.0 / r ** 2
two = lambda r: 2.0 + 0 * r
b2, theta = deflection(inv_sq, 7.5e4, np.array([0.016, 0.03, 0.2]))
assert np.allclose(theta, np.pi * (1 - 1 / np.sqrt(1 + 16.0 / (7.5e4 * b2))), atol=1e-7)
number_i = quad(lambda x: np.cos(np.pi / 2 * np.sqrt(x / (1 + x))) ** 2,
                0, np.inf, epsrel=1e-9)[0]
closed = np.pi * g_test * 16.0 * (4 / 3) * number_i
assert abs(trajectory_stopping(inv_sq, two, 1e5, 1.0, 3.0, 1e3) / closed - 1) < 1e-4

# ---- worked example: antimony ions in antimony ----
Z = 51
MASS_U = 121.76
DENSITY = 33.0            # rough atomic density, nm^-3
E0 = 200e3                # eV
E_END = 50e3              # eV
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # eV nm
bohr = sc.physical_constants["Bohr radius"][0] * 1e9       # nm
screen = 0.8854 * bohr / (2 * Z ** 0.23)
amp = np.array([0.1818, 0.5099, 0.2802, 0.02817])
rate = np.array([3.2, 0.9423, 0.4029, 0.2016])


def screened(r):
    x = np.asarray(r)[..., None] / screen
    return Z * Z * coulomb / r * (amp * np.exp(-rate * x)).sum(axis=-1)


def screened_slope(r):
    x = np.asarray(r)[..., None] / screen
    terms = amp * np.exp(-rate * x)
    return 1 + (rate * x * terms).sum(axis=-1) / terms.sum(axis=-1)


def s_nuclear(energy):
    return trajectory_stopping(screened, screened_slope, energy, 1.0, 1.0, 1.0)


def local_m(energy, h=0.05):
    up, down = s_nuclear(energy * np.exp(h)), s_nuclear(energy * np.exp(-h))
    return (1 - np.log(up / down) / (2 * h)) / 2


def s_electronic(energy):
    """Lindhard-Scharff estimate, proportional to ion speed."""
    speed = np.sqrt(2 * energy * sc.e / (MASS_U * sc.atomic_mass))
    ratio = speed / (sc.fine_structure * sc.c)
    return (8 * np.pi * coulomb * bohr * Z ** (7 / 6) * Z
            / (2 * Z ** (2 / 3)) ** 1.5 * ratio)


r_tan = brentq(lambda r: screened_slope(r) - 2, 0.1 * screen, 10 * screen)
step = 1e-4
numeric_slope = -np.log(screened(r_tan * np.exp(step))
                        / screened(r_tan * np.exp(-step))) / (2 * step)
assert abs(numeric_slope - 2) < 1e-6
A = screened(r_tan) * r_tan ** 2
C = power_constant(A, 0.5, 1.0, 1.0)
S_flat = stopping_formula(E0, 0.5, C, 1.0)
S_screened = s_nuclear(E0)
assert abs(S_flat / S_screened - 1) < 0.10     # one tangent point stands for all r

peak = minimize_scalar(lambda u: -s_nuclear(np.exp(u)), method="bounded",
                       bounds=(np.log(2e4), np.log(2e6)), options={"xatol": 1e-4})
E_peak, S_peak = np.exp(peak.x), -peak.fun
r_peak = head_on_distance(screened, E_peak / 2)
# the maximum occurs when close collisions probe the inverse-square region
assert 0.5 < r_peak / r_tan < 2

x8, w8 = np.polynomial.legendre.leggauss(10)
e_nodes = E_END + (x8 + 1) * (E0 - E_END) / 2
e_weights = w8 * (E0 - E_END) / 2
sn_nodes = np.array([s_nuclear(e) for e in e_nodes])
path_flat = (path_formula(E0, 0.5, C, 1.0, DENSITY)
             - path_formula(E_END, 0.5, C, 1.0, DENSITY))
path_nuclear = np.sum(e_weights / (DENSITY * sn_nodes))
path_total = np.sum(e_weights / (DENSITY * (sn_nodes + s_electronic(e_nodes))))

half_gap = 0.5 * DENSITY ** (-1 / 3)
far_screened = trajectory_stopping(screened, screened_slope, E0, 1.0, 1.0,
                                   1.0, half_gap) / S_screened
flat_pot = lambda r: A / r ** 2
far_flat = (trajectory_stopping(flat_pot, two, E0, 1.0, 1.0, 1e3, half_gap)
            / trajectory_stopping(flat_pot, two, E0, 1.0, 1.0, 1e3))
rest_energy = MASS_U * sc.atomic_mass * sc.c ** 2 / sc.e

print("GENERAL RESULTS (dimensionless)")
for m in prefactor_ratio:
    print(f"m = {m:.4f}: exponent from trajectories = {measured_exponent[m]:+.5f}, "
          f"S formula/trajectories = {prefactor_ratio[m]:.4f}")
print(f"Pure number I for inverse-square stopping = {number_i:.5f}")
print(f"m = 1/2: share of S from T < gamma E/4 = {low_share:.4f}")
print("EXAMPLE: Sb ions in Sb")
print(f"Atomic number = {Z}, mass = {MASS_U} u, gamma = {transfer_factor(1, 1):.1f}")
print(f"Rough atomic density N = {DENSITY:.1f} nm^-3")
print(f"Ion energy = {E0/1e3:.0f} keV, final energy = {E_END/1e3:.0f} keV")
print(f"Coulomb constant e^2/(4 pi eps0) = {coulomb:.5f} eV nm")
print(f"Screening length = {screen:.5f} nm")
print(f"Tangent radius (log slope -2) = {r_tan:.5f} nm")
print(f"Screened potential at tangent radius = {screened(r_tan)/1e3:.2f} keV")
print(f"Inverse-square strength A = {A:.3f} eV nm^2")
print(f"Cross-section constant C (m = 1/2) = {C:.3f} eV nm^2")
print(f"Constant stopping S = {S_flat:.2f} eV nm^2 = {S_flat*1e-14:.3e} eV cm^2")
print(f"Constant energy loss N S = {DENSITY*S_flat:.0f} eV/nm")
print(f"Screened-potential S at 200 keV = {S_screened:.2f} eV nm^2")
print(f"Constant S / screened S at 200 keV = {S_flat/S_screened:.4f}")
print(f"Screened S maximum = {S_peak:.2f} eV nm^2 at {E_peak/1e3:.0f} keV")
print(f"Head-on closest approach at the maximum = {r_peak:.5f} nm")
print("Energy (keV) | nuclear S (eV nm^2) | local m | electronic S (eV nm^2)")
for e_kev in (1, 10, 50, 100, 200, 400, 800):
    e = 1e3 * e_kev
    print(f"{e_kev:5d} | {s_nuclear(e):7.2f} | {local_m(e):6.3f} | {s_electronic(e):6.2f}")
print(f"Constant S / screened S at 1 keV = {S_flat/s_nuclear(1e3):.2f}")
print(f"Electronic/nuclear stopping at 200 keV = {s_electronic(E0)/S_screened:.3f}")
print(f"Path 200 to 50 keV, constant S = {path_flat:.1f} nm")
print(f"Path 200 to 50 keV, screened nuclear S = {path_nuclear:.1f} nm")
print(f"Path 200 to 50 keV, nuclear + electronic = {path_total:.1f} nm")
print(f"Half the mean atomic spacing = {half_gap:.4f} nm")
print(f"Share of S beyond it, inverse-square = {far_flat:.2e}")
print(f"Share of S beyond it, screened = {far_screened:.2e}")
print(f"Relativistic parameter E/(M c^2) at 200 keV = {E0/rest_energy:.2e}")
print("tests ok")
```

Running it gives:

```
GENERAL RESULTS (dimensionless)
m = 0.3333: exponent from trajectories = +0.33333, S formula/trajectories = 0.7723
m = 0.5000: exponent from trajectories = +0.00000, S formula/trajectories = 0.9877
m = 0.6667: exponent from trajectories = -0.33333, S formula/trajectories = 1.0579
Pure number I for inverse-square stopping = 0.79520
m = 1/2: share of S from T < gamma E/4 = 0.5000
EXAMPLE: Sb ions in Sb
Atomic number = 51, mass = 121.76 u, gamma = 1.0
Rough atomic density N = 33.0 nm^-3
Ion energy = 200 keV, final energy = 50 keV
Coulomb constant e^2/(4 pi eps0) = 1.43996 eV nm
Screening length = 0.00948 nm
Tangent radius (log slope -2) = 0.01550 nm
Screened potential at tangent radius = 66.61 keV
Inverse-square strength A = 15.998 eV nm^2
Cross-section constant C (m = 1/2) = 39.473 eV nm^2
Constant stopping S = 78.95 eV nm^2 = 7.895e-13 eV cm^2
Constant energy loss N S = 2605 eV/nm
Screened-potential S at 200 keV = 77.97 eV nm^2
Constant S / screened S at 200 keV = 1.0126
Screened S maximum = 78.25 eV nm^2 at 247 keV
Head-on closest approach at the maximum = 0.01119 nm
Energy (keV) | nuclear S (eV nm^2) | local m | electronic S (eV nm^2)
    1 |   14.06 |  0.236 |   1.21
   10 |   40.00 |  0.315 |   3.83
   50 |   64.78 |  0.389 |   8.56
  100 |   73.41 |  0.432 |  12.10
  200 |   77.97 |  0.483 |  17.11
  400 |   76.71 |  0.541 |  24.20
  800 |   69.41 |  0.603 |  34.23
Constant S / screened S at 1 keV = 5.62
Electronic/nuclear stopping at 200 keV = 0.219
Path 200 to 50 keV, constant S = 57.6 nm
Path 200 to 50 keV, screened nuclear S = 61.4 nm
Path 200 to 50 keV, nuclear + electronic = 52.2 nm
Half the mean atomic spacing = 0.1559 nm
Share of S beyond it, inverse-square = 5.12e-03
Share of S beyond it, screened = 9.93e-06
Relativistic parameter E/(M c^2) at 200 keV = 1.76e-06
tests ok
```
